# Gaussian barriers and the quadratic inverse-temperature term in oxide transistor mobility

In a thin-film transistor made from a disordered oxide, electrons in the conduction band meet a potential that varies from place to place because the metal atoms are arranged at random. On cooling, the mobility falls, but a plot of its logarithm against inverse temperature can bend instead of following the straight line of a single activation energy. A distribution of barrier heights can produce such a bend. How large it is, and even its sign, depends on how the barriers are connected.

Measure energies from the band edge between barriers, and let $\varphi$ be the height of a barrier above it. Consider first a path with one barrier. Take a constant two-dimensional density of states $D$ per area and energy, and let a state at energy $E>\varphi$ contribute to transport in proportion to $E-\varphi$, as for a two-dimensional band with a constant scattering time. With the Fermi function $f$ and Fermi energy $E_F$, the sheet conductivity is

$$
G_s(\varphi)=e\mu_0D\int_\varphi^\infty (E-\varphi)\left(-\frac{\partial f}{\partial E}\right)dE
=e\mu_0D\int_\varphi^\infty f\,dE .
$$

The second form follows by parts; the boundary term vanishes at both ends. Integrating the Fermi function gives

$$
G_s(\varphi)=e\mu_0DkT\ln\left[1+e^{(E_F-\varphi)/kT}\right],\qquad
n=DkT\ln\left[1+e^{E_F/kT}\right],
$$

where $n$ is the areal carrier density, set by the wells between barriers. When $n\ll DkT$, both logarithms reduce to their exponentials, and the mobility $G_s/(en)$ becomes

$$
\mu(\varphi)=\mu_0e^{-\beta\varphi},\qquad \beta=\frac1{kT}.
$$

The prefactor $\mu_0$ is taken as independent of temperature, $n$ is held fixed, and trapping and tunnelling are left out for now. The resistance of the wells is also neglected, and the mobility is counted per carrier density in the wells. If barriers filled only a fraction $\lambda$ of the path, the resistances of wells and barriers would add to give $\mu_0/[1-\lambda+\lambda e^{\beta\varphi}]$, which by itself bends the Arrhenius plot downward. The density averaged along the path is $n[1-\lambda+\lambda e^{-\beta\varphi}]$, so a mobility counted per average carrier is larger by the inverse of this bracket, and it tends to $\mu_0$, with no activation, as $\lambda\to1$. The wells hold nearly all the charge while the barriers supply nearly all the resistance only when $e^{\beta\varphi}$ is large compared with both $\lambda/(1-\lambda)$ and $(1-\lambda)/\lambda$.

Let the barriers have the Gaussian density

$$
P(\varphi)=\frac{1}{\sigma\sqrt{2\pi}}\exp\left[-\frac{(\varphi-\varphi_0)^2}{2\sigma^2}\right],
$$

with $\varphi_0$ and $\sigma$ independent of temperature. Suppose that many equal paths run side by side from source to drain, each limited by one barrier. They share the same voltage and their currents add, so the mobility is the arithmetic mean of $\mu_0e^{-\beta\varphi}$. With $x=\varphi-\varphi_0$, the exponent in the average is

$$
-\beta\varphi_0-\beta x-\frac{x^2}{2\sigma^2}
=-\beta\varphi_0+\frac{\beta^2\sigma^2}{2}-\frac{(x+\beta\sigma^2)^2}{2\sigma^2},
$$

as expanding the last square confirms. The remaining integral is that of a normalized Gaussian and equals one. Hence

$$
\boxed{\;\mu_{\rm par}=\mu_0\exp\left[-\frac{\varphi_0}{kT}+\frac{\sigma^2}{2(kT)^2}\right]\;}
$$

The term in $\sigma^2$ bends the Arrhenius plot upward. For parallel paths and the full Gaussian the formula holds at any width.

The shifted square also shows which barriers carry the current. Weighted by current, the heights are again Gaussian with width $\sigma$, but their mean is $\varphi_0-\beta\sigma^2$. The same energy is the local slope of the Arrhenius plot,

$$
E_a=-\frac{d\ln\mu_{\rm par}}{d\beta}=\varphi_0-\frac{\sigma^2}{kT}.
$$

On cooling, the current concentrates in paths with lower barriers, and the apparent activation energy falls.

This shift sets a limit on the formula. A Gaussian has a tail at $\varphi<0$, where there is no barrier to cross, yet $e^{-\beta\varphi}$ exceeds one there and grows on cooling. A simple repair sets the factor to one for negative $\varphi$. Write $a=\varphi_0/kT$ and $s=\sigma/kT$, and let $N$ be the cumulative normal distribution. The negative part then contributes its probability, $N(-a/s)$. The positive part is the earlier result times the probability that a Gaussian of mean $\varphi_0-\beta\sigma^2$ and width $\sigma$ is positive:

$$
\frac{\mu_{\rm cl}}{\mu_0}=N\left(-\frac as\right)+e^{-a+s^2/2}\,N\left(\frac as-s\right).
$$

The quadratic formula is therefore reliable when $a/s-s$ is well above one, that is, when the current-weighted mean barrier lies well above $\sigma$. The formula has a minimum where $E_a=0$, at $kT=\sigma^2/\varphi_0$, and below that temperature it predicts a mobility that rises on cooling. The repaired average does not, because

$$
\frac{d}{d\beta}\frac{\mu_{\rm cl}}{\mu_0}=-\int_0^\infty\varphi\,e^{-\beta\varphi}P(\varphi)\,d\varphi<0 .
$$

Now put the barriers in series, with equal carrier density in each segment. The current is common and the resistances add, so $1/\mu$ is the mean of $e^{\beta\varphi}/\mu_0$. Replacing $\beta$ by $-\beta$ in the Gaussian average gives $\langle e^{\beta\varphi}\rangle=e^{a+s^2/2}$, and

$$
\mu_{\rm ser}=\mu_0e^{-a-s^2/2}.
$$

The quadratic term has kept its size and changed its sign, since high barriers now dominate. It is useful to write, for any arrangement,

$$
\ln\frac{\mu}{\mu_0}=-a+C s^2,
$$

where $C$ may itself depend on $s$. It is $1/2$ in parallel and $-1/2$ in series.

A film in which current can go around a high barrier lies between these cases. Model it as a large square or cubic network of links with independent conductances $g=g_0e^{-\beta\varphi}$, keeping the full Gaussian, and apply a mean voltage drop of one unit per link along $x$. Let $g_{\rm eff}$ be the resulting mean current per $x$ link, so that $\mu=\mu_0g_{\rm eff}/g_0$. If $v$ are the true link voltages, any trial set with the same mean drop has the form $v+w$, where $w$ consists of differences of a periodic node potential. Current conservation makes $\sum gvw=0$, so the trial power exceeds the true power by $\sum gw^2\ge0$. A uniform trial drop gives $g_{\rm eff}\le\langle g\rangle$. Likewise, a conserved trial current with the true mean differs from the true current by a conserved current $j$ of zero mean. Since $\sum vj=0$, its power $\sum(\text{current})^2/g$ cannot lie below the true one. A uniform trial current gives $1/g_{\rm eff}\le\langle1/g\rangle$. The series and parallel results thus bound the network, and $-1/2\le C\le1/2$.

For weak disorder, $C$ can be found. Write $g=\bar g+\delta$ with $\langle\delta\rangle=0$, and let the link voltages be the uniform drop plus differences $\nabla u$ of a node potential $u$. To first order in $\delta$, Kirchhoff's current law reads

$$
\bar g\,\nabla^\dagger\nabla u=-\nabla^\dagger_x\delta_x ,
$$

where $\delta_x$ belongs to the $x$ links, which alone carry the uniform drop, and $\nabla^\dagger$ collects the net current at a node. For a wave vector $\mathbf k$, a difference along axis $b$ multiplies by $q_b=e^{ik_b}-1$, with lengths in units of the link spacing. Hence

$$
(\nabla_xu)_{\mathbf k}=-\frac{|q_x|^2}{\sum_b|q_b|^2}\,\frac{\delta_{x,\mathbf k}}{\bar g}.
$$

The mean $x$ current is $\langle(\bar g+\delta_x)(1+\nabla_xu)\rangle$. The terms linear in $\delta_x$ and in $\nabla_xu$ average to zero, which leaves $\bar g+\langle\delta_x\nabla_xu\rangle$. Independent links have the same mean $|\delta_{x,\mathbf k}|^2$ at every $\mathbf k$, so the ratio of $|q|^2$ factors is simply averaged over $\mathbf k$. The $d$ such ratios, one per axis, sum to one and are equal by symmetry, so each averages to $1/d$:

$$
g_{\rm eff}=\bar g-\frac{\langle\delta^2\rangle}{d\,\bar g}+\dots
$$

For the Gaussian barriers, $\bar g=g_0e^{-a+s^2/2}$ and $\langle g^2\rangle=g_0^2e^{-2a+2s^2}$, so $\langle\delta^2\rangle/\bar g^2=e^{s^2}-1\simeq s^2$. Taking the logarithm to order $s^2$,

$$
\ln\frac{g_{\rm eff}}{g_0}=-a+\frac{s^2}{2}-\frac{s^2}{d},\qquad C=\frac12-\frac1d .
$$

One dimension returns the series value. The cubic network gives $C=1/6$, a third of the parallel value, and the square network gives zero. For independent links the dimension enters here only through the number of links per node, $z=2d$. Networks of other connectivity follow $C=1/2-2/z$ for weak disorder: at $s=0.3$ numerical solutions give 0.17 for the triangular lattice, $-0.17$ for the honeycomb, 0.00 for diamond, 0.24 for body-centred cubic and 0.33 for face-centred cubic.

For the square network the zero holds at any $s$. Place a node in every face of a planar network and draw a dual link of conductance $1/g$ across every original link. Because the original currents are conserved at the nodes, they can serve as voltage differences between faces. Because the original voltages sum to zero around each face, they can serve as conserved currents in the dual network. Voltage and current have exchanged roles, so the two total conductances obey $GG_{\rm dual}=1$. In a numerical test on one small random network, $G=1.1132$ and $G_{\rm dual}=0.8983$, with product 1. Now measure $g$ in units of $g_0e^{-a}$. Then $\ln g$ is Gaussian with zero mean, and $1/g$ has the same distribution as $g$. The dual of a square lattice is again a square lattice, so a large network and its dual have the same effective conductance. Its square is one, which means

$$
\mu_{2D}=\mu_0e^{-\varphi_0/kT}.
$$

Easy and difficult links balance, and the Gaussian width leaves no trace in the mobility.

For a worked example take $\mu_0=50$ cm²/Vs, $\varphi_0=50$ meV and $\sigma=15$ meV. At 300 K, $kT=25.85$ meV, so $a=1.934$, $s=0.580$ and $s^2/2=0.168$. The parallel mobility is

$$
\mu_{\rm par}=50\,e^{-1.934+0.168}=8.55\ \text{cm}^2/\text{Vs},
$$

or $8.55\times10^{-4}$ m²/Vs. At 150 K, $a=3.868$ and $s^2/2=0.673$, which gives $50\,e^{-3.195}=2.05$ cm²/Vs. The activation energy falls from $50-225/25.85=41.3$ meV to 32.6 meV. With $\mu_0$, $\varphi_0$ and $\sigma$ held fixed, the arrangements compare as follows, in cm²/Vs; the network entries come from numerical solutions of random networks.

| Arrangement | 300 K | 150 K |
|---|---|---|
| Parallel | 8.55 | 2.05 |
| 3D network | 7.6 | 1.26 |
| 2D network | 7.2 | 1.04 |
| Series | 6.11 | 0.53 |

The two-dimensional networks give $C=0.001\pm0.002$ at 300 K and $-0.004\pm0.002$ at 150 K, where the uncertainties are standard errors; both are compatible with zero. In the cubic network of $20^3$ nodes $C$ is 0.162 at $s=0.3$, 0.155 at $s=0.58$ and 0.139 at $s=1.16$, with standard errors of up to about 0.002; a cell of $24^3$ nodes gives values higher by 0.002 to 0.003. The value $1/6$ is thus a weak-disorder result, and in these networks $C$ drops below it as the disorder grows.

Negative barriers supply 0.3 % of the parallel formula at 300 K and 1.5 % at 150 K. Setting their factor to one lowers the 150 K mobility only from 2.05 to 2.04 cm²/Vs. The false minimum lies at 52 K. At 40 K the quadratic formula gives 0.32 cm²/Vs and the repaired average 0.07 cm²/Vs, so the formula is then wrong by a factor of about 4.5.

These parameters are round values in the rough regime of amorphous indium-gallium-zinc oxide, whose room-temperature transistor mobility is roughly 10 cm²/Vs. With an effective mass of 0.34 electron masses, however, $\mu_0$ corresponds to a scattering time $\tau=9.7$ fs and a level broadening $\hbar/\tau$ of about 68 meV. This exceeds both $kT$ and $\varphi_0$, so sharp band states passing over sharp barriers are an idealization here. The example illustrates the averaging and does not establish the transport mechanism of the oxide. The parallel picture is also hard to defend in a real device. If barriers are about 10 nm wide and the channel is 10 µm long, a path may cross many of them, and one barrier per path would require a special geometry. What counts otherwise is the thickness of the layer that carries the current, which in a transistor can be much less than that of the film. A layer thick compared with the barrier spacing is closer to a three-dimensional network, and a thinner one to a two-dimensional network, but $C$ also depends on how many links meet at a node, which is not known for an amorphous film. At 150 K the change from parallel to two-dimensional conduction halves the example's mobility.

Carrier statistics matter too. A 100 nm silicon dioxide gate insulator at 5 V above threshold induces $n=1.08\times10^{12}$ cm⁻², an average over the channel that is here equated with the density in the wells. For an assumed effective mass of 0.34 electron masses and a single subband, $D=1.42\times10^{14}$ cm⁻² eV⁻¹, so $n/DkT$ is 0.29 at 300 K and 0.59 at 150 K. The dilute limit is only moderately good. Using the full logarithms raises the repaired parallel mobility by 12 % and 29 % at the two temperatures. The single subband overstates this: a self-consistent estimate for films 10 to 30 nm thick with relative permittivity 10 places the second subband only about 30 meV higher and reduces the gains to about 5 to 7 % and 17 to 24 %. Trapping acts the other way. A rough exponential band tail, with $5\times10^{13}$ cm⁻² eV⁻¹ at the edge and a width of 20 meV, leaves 69 % of the induced electrons free at 300 K and 49 % at 150 K. Filling and trapping together multiply the mobility, now defined per induced electron, by 0.74 and 0.56 relative to the repaired parallel value.

Tunnelling is harder to recognize, because it imitates the barrier distribution. Near the top of a parabolic barrier the transmission is $\mathcal T(E)=[1+e^{-2\pi(E-\varphi)/\hbar\omega}]^{-1}$, where $\omega$ measures the curvature of the top. When transmission at the band edge is negligible, integration by parts turns the thermal average into

$$
\int\beta e^{-\beta E}\,\mathcal T(E)\,dE=\int e^{-\beta E}\frac{d\mathcal T}{dE}\,dE .
$$

The function $d\mathcal T/dE$ is a symmetric bell curve about $\varphi$, the logistic density of scale $\hbar\omega/2\pi$, with variance $(\pi^2/3)(\hbar\omega/2\pi)^2=(\hbar\omega)^2/12$. If every barrier has the same $\omega$, then to second order in $\beta\hbar\omega$ tunnelling multiplies the mobility by $\exp[\beta^2(\hbar\omega)^2/24]$, as if $\sigma^2$ had grown by $(\hbar\omega)^2/12$ in the parallel formula. For a barrier of height 50 meV and base width 10 nm, $\hbar\omega=29.9$ meV, and the added variance is about 75 meV², a third of the true 225 meV². The estimated factors are 1.06 and 1.25 at 300 K and 150 K; direct integration with the same $\mathcal T(E)$ gives 1.06 and 1.26. This $\mathcal T(E)$ is exact only for an unbounded parabola; the exact transmission of a parabola cut off at a 10 nm base gives 1.02 and 1.20. All these estimates assume coherent motion across the whole barrier. The example's $\mu_0$ and mass imply a mean free path of only 1 to 2 nm, so the factors indicate a possible size of the effect and are not a prediction for this film. If the drain voltage is spread evenly along a path, its field is harmless by comparison: 0.1 V over 10 µm drops less than 1 % of $kT$ across one barrier at either temperature.

These results determine what a measured curve can reveal. A quadratic fit of $\ln\mu$ against $1/kT$, read with the parallel formula, returns $\sigma_{\rm fit}^2=2C\sigma^2$ if $C$ is constant. For weak disorder in the cubic network the true width is then $\sqrt3$ times the fitted one; another connectivity gives another factor. In the worked example the disorder is not weak enough for this: $C$ changes between 150 and 300 K, the fit responds to that change as well, and the factor is above 2. In the square network Gaussian barriers produce no curvature, provided that they supply all the resistance of each link. If some is observed, the connectivity may differ from that of the square lattice, the distribution may be skewed, since the proof of the cancellation assumes barriers spread symmetrically about their mean, or another effect such as well resistance, filling, trapping or tunnelling may be at work.

Even for parallel paths, a good fit does not guarantee the right parameters. Fits to calculated mobilities between 150 and 300 K, at fixed $n$, recover 50.0 meV and 225 meV² from the ideal formula. With negative barriers repaired and Fermi filling included, they give 45.8 meV and 215 meV². Adding the band tail moves them to 59.9 meV and 264 meV². The mean barrier is then 20 % too high, although the underlying distribution has not changed. Tunnelling and the resistance of the wells are not included in these fits. The latter can matter as much: if wells filled half the length of each parallel path, the ideal values of 50.0 meV and 225 meV² would become 41.7 meV and 117 meV², even without filling or trapping. These values count the mobility per density in the wells; counted per average density along the path, the same fit gives 31.8 meV and a variance near zero. The numerical output below lists the remaining values.

## Computed values

```
mu0 = 50 cm2/Vs, phi0 = 50 meV, sigma = 15 meV
--- T = 300 K: kT = 25.852 meV
phi0/kT = 1.9341, sigma/kT = 0.5802, s^2/2 = 0.1683
mobility, single barrier phi0: 7.228 cm2/Vs
mobility, parallel: 8.553 cm2/Vs
mobility, series: 6.108 cm2/Vs
mobility, parallel clamped: 8.549 cm2/Vs
apparent activation energy, parallel: 41.30 meV
share of formula from phi<0: 0.30 %
2D network: C = 0.0012 +/- 0.0017, mobility 7.231 cm2/Vs
3D network: C = 0.1550 +/- 0.0013, mobility 7.615 cm2/Vs
filling factor on clamped mobility: 1.118
filling + tail factor: 0.744, free fraction 0.689
tunnelling factor at phi0: 1.058
drain drop per barrier / kT: 0.0039
--- T = 150 K: kT = 12.926 meV
phi0/kT = 3.8682, sigma/kT = 1.1605, s^2/2 = 0.6733
mobility, single barrier phi0: 1.045 cm2/Vs
mobility, parallel: 2.049 cm2/Vs
mobility, series: 0.533 cm2/Vs
mobility, parallel clamped: 2.040 cm2/Vs
apparent activation energy, parallel: 32.59 meV
share of formula from phi<0: 1.49 %
2D network: C = -0.0037 +/- 0.0019, mobility 1.040 cm2/Vs
3D network: C = 0.1394 +/- 0.0016, mobility 1.261 cm2/Vs
filling factor on clamped mobility: 1.294
filling + tail factor: 0.555, free fraction 0.490
tunnelling factor at phi0: 1.264
drain drop per barrier / kT: 0.0077
--- general
3D network, sigma/kT = 0.3: C = 0.1621 +/- 0.0016
dual networks: G = 1.11320, G_dual = 0.89831, product = 1.00000000
false minimum of quadratic law: 52.2 K
at 40 K: quadratic 0.3247, clamped 0.0715 cm2/Vs
gate: 100 nm SiO2, 5 V, n = 1.078e+12 cm^-2
mass 0.34 m_e, band density of states 1.420e+14 cm^-2 eV^-1
tail: 5.0e+13 cm^-2 eV^-1 at edge, width 20 meV
barrier width 10 nm, curvature quantum 29.94 meV
drain 0.1 V over 10 um channel
--- quadratic fits, 150 to 300 K
full Gaussian: phi0 = 50.00 meV, sigma^2 = 225.0 meV^2, mu0 = 50.00 cm2/Vs
clamped: phi0 = 49.83 meV, sigma^2 = 220.3 meV^2, mu0 = 49.82 cm2/Vs
with filling: phi0 = 45.75 meV, sigma^2 = 215.1 meV^2, mu0 = 47.75 cm2/Vs
filling + tail: phi0 = 59.94 meV, sigma^2 = 264.1 meV^2, mu0 = 53.03 cm2/Vs
```
